# Osmotic Coefficient and Gibbs-Duhem Consistency from a Pitzer Free Energy

A nickel chloride plating bath can be examined from two sides. The vapour pressure of its water tells how far the dissolved ions lower the chemical potential of the solvent. The equilibrium voltage of a cell with a nickel electrode and a chloride-sensing electrode tells the chemical potential of the salt. The first measurement is reported as an osmotic coefficient \(\phi\), the second as a mean ionic activity coefficient \(\gamma_\pm\). Both describe one solution with one free energy, so they cannot be independent. This section obtains both from Pitzer's excess free energy and verifies the relation between them.

**The free energy and its derivatives**

Let the solution hold a mass \(w\) of water and \(n_i\) moles of ion \(i\), at fixed temperature \(T\) and pressure. The molality is \(m_i=n_i/w\), and \(\ln m_i\) means the logarithm of \(m_i\) divided by 1 mol/kg. Chemical potentials \(\mu\) are per particle, and \(M_w\) is the molar mass of water. Divide the Gibbs free energy by \(N_AkT\), with \(N_A\) the Avogadro constant, and call the result \(\mathcal G\):

\[
\mathcal G=\frac{w\,\mu_w^\circ}{M_wkT}+\sum_i n_i\frac{\mu_i^\circ}{kT}+\sum_i n_i(\ln m_i-1)+w\,g(m_1,m_2,\dots). \tag{1}
\]

The third term defines the ideal solution on the molality scale. The last is the excess part: it is extensive, so it must be \(w\) times a function of the molalities.

At fixed \(n_i\), \(\partial m_i/\partial w=-m_i/w\). The ideal term therefore contributes \(\sum_i n_i(-1/w)=-\sum_i m_i\), and the excess term contributes \(g-\sum_i m_ig_i\), where \(g_i=\partial g/\partial m_i\). Hence

\[
\frac{\mu_w-\mu_w^\circ}{M_wkT}=-\sum_i m_i+g-\sum_i m_ig_i . \tag{2}
\]

The osmotic coefficient is defined by

\[
\mu_w-\mu_w^\circ=-kT\,M_w\,\phi\sum_i m_i , \tag{3}
\]

so that \(\phi=1\) when \(g=0\). Comparison with (2) gives

\[
\phi-1=\frac{\sum_i m_ig_i-g}{\sum_i m_i}. \tag{4}
\]

For an ion, the derivative of \(n_i(\ln m_i-1)\) at fixed \(w\) is \(\ln m_i-1+1=\ln m_i\), and that of \(wg\) is \(g_i\). Thus

\[
\mu_i=\mu_i^\circ+kT(\ln m_i+\ln\gamma_i),\qquad \ln\gamma_i=g_i . \tag{5}
\]

Adding one kind of ion alone would charge the solution, so a single \(\gamma_i\) depends on how \(g\) is continued away from neutrality. Neutral combinations do not.

**Why the Gibbs-Duhem relation holds**

Differentiate the numerator of (4) along any change of composition:

\[
d\Big[(\phi-1)\sum_i m_i\Big]=\sum_i m_i\,dg_i+\sum_i g_i\,dm_i-dg=\sum_i m_i\,d\ln\gamma_i , \tag{6}
\]

because \(dg=\sum_i g_i\,dm_i\). For the ideal part, \(d\sum_i m_i=\sum_i m_i\,d\ln m_i\). Adding this to (6) and using (5),

\[
d\Big(\phi\sum_i m_i\Big)=\sum_i m_i\frac{d\mu_i}{kT}. \tag{7}
\]

With (3) this reads \(d\mu_w/M_w+\sum_i m_i\,d\mu_i=0\), the Gibbs-Duhem relation for one kilogram of water.

Now take one salt that releases \(\nu_M\) cations and \(\nu_X\) anions per formula unit, with \(\nu=\nu_M+\nu_X\). Then \(m_M=\nu_Mm\) and \(m_X=\nu_Xm\). The mean activity coefficient is defined by \(\nu\ln\gamma_\pm=\nu_M\ln\gamma_M+\nu_X\ln\gamma_X\), which by the chain rule is \(dg/dm\). So

\[
\ln\gamma_\pm=\frac{1}{\nu}\frac{dg}{dm},\qquad
\phi-1=\frac{1}{\nu m}\Big(m\frac{dg}{dm}-g\Big), \tag{8}
\]

and relation (6) becomes

\[
d[m(\phi-1)]=m\,d\ln\gamma_\pm . \tag{9}
\]

Two integrated forms are useful. Integrating (9) by parts from pure water gives

\[
\phi-1=\ln\gamma_\pm-\frac1m\int_0^m\ln\gamma_\pm\,dm' . \tag{10}
\]

Dividing (9) by \(m\) first gives \(d\ln\gamma_\pm=d\phi+(\phi-1)\,dm/m\), hence

\[
\ln\gamma_\pm=\phi-1+\int_0^m\frac{\phi-1}{m'}\,dm' . \tag{11}
\]

Both integrals converge, since \(\phi-1\) and \(\ln\gamma_\pm\) vanish as \(\sqrt m\), as shown below.

**The electrostatic part**

At high dilution \(g\) is fixed by the Coulomb interaction. In atomic units (\(e=4\pi\varepsilon_0=1\)), let water have relative permittivity \(\varepsilon\), and define the Bjerrum length \(l_B=1/(\varepsilon kT)\). Let \(\varrho\) be the number density per unit molality, taken from the density of pure water. Write \(z_i\) for charge magnitudes and \(I=\tfrac12\sum_i m_iz_i^2\) for the ionic strength. Linearizing the Boltzmann factors in Poisson's equation gives \(\nabla^2\psi=\kappa^2\psi\) around an ion, with

\[
\kappa^2=4\pi l_B\varrho\sum_i m_iz_i^2=8\pi l_B\varrho I . \tag{12}
\]

For a point ion of charge \(q\), \(\psi=q\,e^{-\kappa r}/(\varepsilon r)\). Subtracting the ion's own potential \(q/(\varepsilon r)\) and letting \(r\to0\) leaves the potential \(-q\kappa/\varepsilon\) of the surrounding ions. Charge all ions together by a factor \(\lambda\) rising from 0 to 1. Both \(q\) and \(\kappa\) scale with \(\lambda\), so the work per volume is

\[
\frac{F}{V}=-\int_0^1\lambda^2d\lambda\;\frac{\kappa}{\varepsilon}\,\varrho\sum_i m_iz_i^2=-\frac{kT\kappa^3}{12\pi}, \tag{13}
\]

where \(1/\varepsilon=kT\,l_B\) and (12) were used. This is a Helmholtz energy at fixed volume. At fixed pressure the excess Gibbs energy is the same to first order in the perturbation, which suffices for the dilute limit. Dividing by \(kT\varrho\), and using \((8\pi)^{3/2}=16\pi\sqrt{2\pi}\),

\[
g\to-\frac{(8\pi l_B)^{3/2}\varrho^{1/2}}{12\pi}I^{3/2}=-4AI^{3/2},\qquad
A=\tfrac13\sqrt{2\pi\varrho}\;l_B^{3/2}. \tag{14}
\]

Pitzer's form continues this limit to finite concentration. Call the electrostatic part \(f(I)\). Since \(I\) is linear in the molalities, \(\sum_i m_i\,\partial f/\partial m_i=If'\), and the numerator of (4) is \(If'-f\). The limit (14) gives \(-2AI^{3/2}\) for it. The chosen extension is

\[
If'-f=-\frac{2AI^{3/2}}{1+b\sqrt I}, \tag{15}
\]

with an empirical constant \(b\). Dividing by \(I^2\) turns the left side into \(d(f/I)/dI\). With \(s=\sqrt I\) and \(dI=2s\,ds\),

\[
\frac fI=-4A\int_0^s\frac{ds'}{1+bs'}\quad\Rightarrow\quad f=-\frac{4AI}{b}\ln(1+b\sqrt I). \tag{16}
\]

The integration constant is zero because a term linear in \(I\) would only shift the standard potentials \(\mu_i^\circ\).

**The short-range part**

For one salt, abbreviate \(P=\nu_M\nu_X\) and \(Z=z_Mz_X\). Neutrality, \(\nu_Mz_M=\nu_Xz_X\), gives \(\nu_Mz_M^2+\nu_Xz_X^2=Z(\nu_X+\nu_M)\), so \(I=\tfrac12\nu Zm\). Pair and triple interactions are added as

\[
g=f(I)+2P\,m^2B(I)+P^{3/2}m^3C^\phi . \tag{17}
\]

The factor 2 counts the pairs MX and XM. The coefficient \(B\) depends on \(I\) because screening alters the encounters of ions; \(C^\phi\) is taken as constant.

Since \(m\,dI/dm=I\), applying \(m\,d/dm-1\) to \(m^2B\) gives \(2m^2B+m^2IB'-m^2B\). The combination entering \(\phi\) is therefore

\[
B^\phi=B+IB'=\frac{d(IB)}{dI}. \tag{18}
\]

Pitzer's choice is \(B^\phi=\beta_0+\beta_1e^{-\alpha\sqrt I}\), with constants \(\beta_0,\beta_1,\alpha\). This single-exponential form is the one used for salts with a univalent ion; 2:2 salts generally need a second exponential term. Integrate (18) from zero, which keeps \(B\) finite there. With \(t=\alpha\sqrt u\) and \(x=\alpha\sqrt I\),

\[
\int_0^Ie^{-\alpha\sqrt u}\,du=\frac{2}{\alpha^2}\int_0^xte^{-t}\,dt=\frac{2}{\alpha^2}\big[1-(1+x)e^{-x}\big],
\]

and division by \(I=x^2/\alpha^2\) gives

\[
B=\beta_0+\frac{2\beta_1}{x^2}\big[1-(1+x)e^{-x}\big]. \tag{19}
\]

As \(x\to0\) the bracket tends to \(x^2/2\), so \(B\to\beta_0+\beta_1\). At large \(x\), \(B\to\beta_0\).

**The two coefficients**

Insert (17) in (8). The electrostatic part of \(\phi-1\) is (15) divided by \(\nu m=2I/Z\). The cubic term gives \((3-1)P^{3/2}m^3C^\phi\), divided by \(\nu m\). Altogether,

\[
\phi-1=-\frac{ZA\sqrt I}{1+b\sqrt I}+\frac{2P}{\nu}mB^\phi+\frac{2P^{3/2}}{\nu}m^2C^\phi . \tag{20}
\]

For \(\gamma_\pm\), the electrostatic part is \(f'\,(dI/dm)/\nu=Zf'/2\), and (16) gives

\[
f'=-\frac{4A}{b}\ln(1+b\sqrt I)-\frac{2A\sqrt I}{1+b\sqrt I}.
\]

The pair term gives \((2P/\nu)(2mB+mIB')=(2P/\nu)m(B+B^\phi)\). Therefore

\[
\begin{aligned}
\ln\gamma_\pm={}&-ZA\Big[\frac{\sqrt I}{1+b\sqrt I}+\frac2b\ln(1+b\sqrt I)\Big]\\
&+\frac{2P}{\nu}m(B+B^\phi)+\frac{3P^{3/2}}{\nu}m^2C^\phi .
\end{aligned} \tag{21}
\]

**Direct verification**

Equation (9) can be checked on the finished formulas, term by term.

For the electrostatic terms let \(h=-A\sqrt I/(1+b\sqrt I)\) and \(k_e=h-(2A/b)\ln(1+b\sqrt I)\). Since \(I\propto m\), the requirement is \(d(Ih)/dI=I\,dk_e/dI\). The left side is \(h+Ih'\). On the right, the logarithm contributes

\[
-I\,\frac{2A}{b}\,\frac{b}{2\sqrt I(1+b\sqrt I)}=-\frac{A\sqrt I}{1+b\sqrt I}=h,
\]

so the two sides agree.

For the pair terms, \(d(m^2B^\phi)/dm=2mB^\phi+mI(B^\phi)'\). The other side is

\[
m\frac{d}{dm}\big[m(B+B^\phi)\big]=m\big[B+IB'+B^\phi+I(B^\phi)'\big],
\]

which is the same by (18). For the triple terms both sides equal \(6P^{3/2}m^2C^\phi/\nu\).

The verification shows what the relation can detect. If the dependence of \(B\) on \(I\) is overlooked in the derivative, \(B\) replaces \(B^\phi\) in (20) and the pair terms no longer match. A wrong value of \(\beta_0\), used in both formulas, goes unnoticed. Gibbs-Duhem consistency says that \(\phi\) and \(\gamma_\pm\) share a free energy, not that this free energy describes the solution.

**Limits and stationary points**

At high dilution, (20) gives \(\phi-1\to-ZA\sqrt I\). In (21) the logarithm contributes twice as much as the first term, so \(\ln\gamma_\pm\to-3ZA\sqrt I\). The ratio 3 also follows from (10): if \(\ln\gamma_\pm\propto m^p\), then \(\phi-1=\frac{p}{p+1}\ln\gamma_\pm\), and here \(p=\tfrac12\).

Equation (9) also shows that \(\gamma_\pm\) and \(m(\phi-1)\) are stationary at the same nonzero molality. This generally differs from the minimum of \(\phi\), because of the factor \(m\).

**A nickel chloride solution**

Take a 2:1 chloride at 298.15 K, where \(kT=0.025693\) eV. Here \(\nu_M=1\), \(\nu_X=2\), \(\nu=3\), \(P=Z=2\) and \(I=3m\). Rough typical parameters for nickel chloride are \(\beta_0=0.35\) and \(\beta_1=1.5\) kg/mol, with \(C^\phi=-0.004\) kg²/mol². The constants are \(b=1.2\) and \(\alpha=2.0\) (kg/mol)\(^{1/2}\). Water with \(\varepsilon=78.4\) and density 997 kg/m³ has \(l_B=7.15\) Å, and (14) gives \(A=0.3913\) (kg/mol)\(^{1/2}\). A separate evaluation, summing the free energy of charge fluctuations over Fourier modes, gives the same slope.

At \(m=1\) mol/kg, \(\sqrt I=1.732\) in the corresponding unit, and the terms of (20) are

\[
-\frac{2(0.3913)(1.732)}{1+1.2(1.732)}=-0.440,\qquad
\tfrac43(0.397)=0.529,\qquad -0.008 ,
\]

where \(B^\phi=0.397\) kg/mol. Hence \(\phi=1.081\). Results at other molalities follow. The last digit belongs to the rough parameters, not to the real salt: taking \(\beta_0=0.3479\), \(\beta_1=1.581\) kg/mol and \(C^\phi=-0.00372\) kg²/mol² instead moves \(\gamma_\pm\) by up to 0.01 and \(\phi\) by about 0.003.

| \(m\) (mol/kg) | \(\phi\) | \(\gamma_\pm\) | water activity |
|---|---|---|---|
| 0.01 | 0.907 | 0.727 | 0.9995 |
| 0.10 | 0.855 | 0.518 | 0.995 |
| 0.50 | 0.930 | 0.457 | 0.975 |
| 1.00 | 1.081 | 0.530 | 0.943 |
| 2.00 | 1.446 | 0.900 | 0.855 |

At 1 mol/kg, \(\phi\) exceeds 1 while \(\gamma_\pm\) is well below 1. Equation (11) explains this. Here \(\ln\gamma_\pm=-0.636\) and \(\phi-1=0.081\), so the integral is \(-0.717\). It retains the negative values of \(\phi-1\) from the dilute range.

From (3), the water potential is lowered by \(0.025693\times0.018015\times3\times1.081=0.00150\) eV per molecule, or 145 J/mol. The non-ideal part of the salt potential is \(3kT\ln\gamma_\pm=-0.0490\) eV per formula unit. In the cell reaction Ni + 2AgCl → NiCl₂ + 2Ag, two electrons pass per formula unit. This part therefore raises the equilibrium cell voltage by \(0.0490/2=0.0245\) V relative to an ideal solution of the same molality. A real nickel electrode can be slow to reach equilibrium, and in an acid bath hydrogen evolution can shift its potential, so a measured voltage need not equal this reversible value. By (8), the excess free energy per formula unit is

\[
kT\frac gm=3kT[\ln\gamma_\pm-(\phi-1)]=-0.0553\ \text{eV}, \tag{22}
\]

or \(-5.33\) kJ/mol.

The Gibbs-Duhem integral (10), evaluated by quadrature from (21), returns \(\phi=1.08138\), in agreement with (20). Omitting \(IB'\) gives 1.306 instead. Doubling \(\beta_0\) raises \(\phi\) by \(\tfrac43(0.35)=0.467\), to 1.548, yet (10) still holds to rounding error. Separate minimizations put the minima of \(\gamma_\pm\) and \(m(\phi-1)\) both at 0.3997 mol/kg. Between 0.5 and 1 mol/kg the water potential falls by \(8.561\times10^{-4}\) eV per molecule, whether found from \(\phi\) or from \(-M_w\int m\,d\mu_s\), with \(\mu_s\) the salt potential per formula unit.

The lengths limit the microscopic reading of the model. At 1 mol/kg the screening length \(1/\kappa\) is 1.76 Å, while the mean ion spacing, estimated from the volume of the water, is 8.2 Å. A smooth ionic atmosphere thinner than the distance between ions is not a realistic picture. At this concentration (16) serves as an empirical continuation of the dilute limit, and the fitted \(B\) and \(C^\phi\) carry the remainder.

**More than one salt**

A nickel chloride bath used as an acid strike also contains hydrochloric acid. For cations \(c\) sharing an anion X, let \(E=\sum_cm_cz_c\) and \(C_c=C^\phi_c/(2\sqrt{z_cz_X})\), and take

\[
g=f+2\sum_cm_cm_X(B_c+EC_c)+2m_1m_2\theta , \tag{23}
\]

with a constant \(\theta\) for the interaction of the two cations. For one salt, \(\nu_Mz_M=\sqrt{PZ}\), so the triple term reduces to that in (17). In (4), terms of second and third degree in the molalities are multiplied by 1 and 2, and \(B_c\) again becomes \(B_c^\phi\):

\[
\phi-1=\frac{2}{\sum_i m_i}\Big[-\frac{AI^{3/2}}{1+b\sqrt I}+\sum_cm_cm_X(B_c^\phi+2EC_c)+m_1m_2\theta\Big]. \tag{24}
\]

Grouping the ions in (7) into salts \(s\) gives \(d(\phi\sum_i m_i)=\sum_sm_s\,d\mu_s/kT\). Every salt must be included, even one whose molality is constant. Hold HCl at 1 mol/kg, with rough values \(\beta_0=0.18\), \(\beta_1=0.30\) kg/mol, \(C^\phi=0.001\) kg²/mol² and \(\theta=0.10\) kg/mol, and raise nickel chloride from 0.5 to 1 mol/kg. Then \(\phi\sum_i m_i\) grows by 2.577 mol/kg, of which the nickel salt supplies 1.589 and the acid 0.987. The added nickel chloride raises the chemical potential of HCl in two ways: the chloride molality grows from 2 to 3 mol/kg, which contributes \(\ln1.5=0.405\), and the activity coefficient of HCl rises, which contributes the rest. The mean activity of nickel chloride alone would therefore miss 38% of the total in this model. The share depends on the rough mixing parameter and is 36% for \(\theta=0\).

**Comparison with a working bath**

An acid nickel chloride strike bath holds, roughly, 1 mol/kg each of nickel chloride and hydrochloric acid near room temperature, so the single-salt example has a typical nickel content but lacks the acid. Adding 1 mol/kg HCl changes the model's \(\phi\) from 1.08 to 1.30 without cation mixing, and to 1.34 with the rough \(\theta\) above; \(\phi\) then refers to 5 rather than 3 mol/kg of ions. An additional electrostatic mixing term for cations of unequal charge is not included; at fixed \(\theta\) it would lower these two values by about 0.015, to 1.29 and 1.33. Equation (23) also omits the triple interaction of the two unlike cations with the anion, a term \(m_1m_2m_X\psi_{12X}\) in \(g\); each 0.01 kg²/mol² of \(\psi_{12X}\) shifts \(\phi\) by 0.012 here. For a warmer bath at 328 K, with \(\varepsilon=68\), density 986 kg/m³ and the short-range parameters held fixed, the single-salt value falls from 1.081 to 1.052; the rounding of \(\varepsilon\) matters at this level, and \(\varepsilon=68.4\) gives 1.056. Real short-range parameters also vary with temperature, so this shows the effect of \(A\) alone.

Complete dissociation is a further assumption. If NiCl⁺ forms with a rough conditional constant of 0.3 kg/mol, the paired fraction \(y\) at 1 mol/kg obeys \(y=0.3(1-y)(2-y)\), so \(y=1/3\). The number of solute particles then falls by one ninth. This is not a correction to add to \(\phi\), because Pitzer parameters fitted to measured solutions already absorb much of the pairing. It warns against reading \(\beta_0\) and \(\beta_1\) as forces between free ions. The full numerical output follows.

## Values computed for the example and the checks

```
T = 298.15 K; kT = 0.025693 eV
water: permittivity 78.4, density 997 kg/m3
water molar mass = 0.018015 kg/mol
nickel salt beta0, beta1 = 0.35, 1.5 kg/mol
nickel salt cphi = -0.004 kg2/mol2
b, alpha = 1.2, 2.0 (kg/mol)^0.5
Bjerrum length = 7.149 angstrom
slope A, formula = 0.391322 (kg/mol)^0.5
slope A, ring sum = 0.391322 (kg/mol)^0.5
length set by b = 3.654 angstrom
length set by alpha = 6.089 angstrom
m (mol/kg), phi, gamma, water activity (last three: no unit)
  0.01  0.90658  0.72677  0.999510
  0.10  0.85481  0.51802  0.995391
  0.50  0.92967  0.45695  0.975191
  1.00  1.08138  0.52958  0.943232
  2.00  1.44634  0.90022  0.855273
at m = 1.0 mol/kg: ionic strength = 3.0 mol/kg
  electric term in phi = -0.44034
  B_phi = 0.39695 kg/mol; its term = 0.52927
  cphi term in phi = -0.00754
  ln gamma = -0.63568
  Debye length = 1.758 angstrom
  mean ion spacing = 8.219 angstrom
  water potential shift = -0.0015016 eV per molecule
    the same = -144.88 J/mol
  salt excess potential = -0.048997 eV per formula unit
  excess free energy = -0.055269 eV per formula unit
    the same = -5.3327 kJ/mol
phi from Gibbs-Duhem integral = 1.08138379
phi from closed formula = 1.08138379
phi without derivative of B = 1.30554
phi with beta0 doubled = 1.54805
  its Gibbs-Duhem residual = 2.2e-16
minimum of gamma at m = 0.39967 mol/kg
minimum of m(phi-1) at m = 0.39967 mol/kg
ln gamma/(phi-1) at m = 1e-08 mol/kg: 3.00039
balance, m = 0.5 to 1.0 mol/kg, eV per water molecule:
  water side -0.000856116; salt side -0.000856116
largest errors: phi 1.4e-15, ln gamma 8.9e-16, Gibbs-Duhem 1.3e-15
mixture, 1.0 mol/kg HCl; change of phi*sum(m), mol/kg:
  total 2.576667; Ni salt 1.589447; acid 0.987220
acid beta0, beta1 = 0.18, 0.3 kg/mol; cphi = 0.001 kg2/mol2
phi with acid, no cation mixing = 1.30068
phi with cation mixing 0.10 kg/mol = 1.34068
warm bath: 328.15 K, permittivity 68.0, density 986 kg/m3
  A = 0.417233 (kg/mol)^0.5; phi = 1.05223
pairing constant 0.3 kg/mol: Ni paired = 0.3333
  fractional loss of solute particles = 0.1111
```
